# Dielectric Function and Direct-Gap Cusp of Three-Dimensional Parabolic Bands

A direct absorption edge changes the refractive index even at photon energies where the crystal is transparent. If the edge is replaced by one undamped oscillator at the gap, the real dielectric function diverges there. If it is replaced by a smooth polynomial, the rapid rise of the index just below the gap is lost. The band continuum does neither: it gives a finite value with an infinite slope on one side. Its height requires transforming the whole absorption spectrum, including the factor $1/E^2$ that accompanies a constant momentum matrix element; the vertical tangent on the low-energy side follows from the onset alone, while the finite slope on the other side again depends on the whole spectrum.

## Absorption of the model bands

Consider a filled valence band and an empty conduction band, both isotropic and parabolic, with extrema at the same wave vector. Let $g>0$ be the direct gap, $m_0$ the free-electron mass and $\mu$ the reduced mass, $1/\mu=1/m_c+1/m_v$. Photon momentum is neglected, so transitions are vertical and the pair energy is $g+\hbar^2k^2/2\mu$. Electron–hole attraction and broadening are left out at first.

For a field $F_0\cos\omega t$ along the unit vector $\mathbf e$, the vector potential has amplitude $F_0/\omega$. The absorbing part of the coupling $e\mathbf A\cdot\mathbf p/m_0$ then has magnitude $eF_0|\mathbf e\cdot\mathbf p_{cv}|/(2m_0\omega)$. Let $M^2$ be the squared element $|\mathbf e\cdot\mathbf p_{cv}|^2$ per spin, taken as independent of $k$. With $E=\hbar\omega$, the golden rule gives the transition rate per volume

$$
W=\frac{2\pi}{\hbar}\,\frac{e^2F_0^2M^2}{4m_0^2\omega^2}\,J(E),
\qquad
J(E)=\frac{2}{V}\sum_{\mathbf k}\delta\!\left(E-g-\frac{\hbar^2k^2}{2\mu}\right). \tag{1}
$$

The factor 2 in $J$ counts spin. The absorbed power $\hbar\omega W$ must equal the dielectric loss $\tfrac12\varepsilon_0\omega\varepsilon_2F_0^2$. Solving for $\varepsilon_2$,

$$
\varepsilon_2(E)=\frac{\pi e^2\hbar^2M^2}{\varepsilon_0m_0^2E^2}\,J(E). \tag{2}
$$

To count the states, replace the sum by $V\int d^3k/(2\pi)^3$ and set $u=\hbar^2k^2/2\mu$. Then $k^2dk=\tfrac12(2\mu/\hbar^2)^{3/2}\sqrt u\,du$, and

$$
J(E)=\frac{2\cdot4\pi}{(2\pi)^3}\,\frac12\left(\frac{2\mu}{\hbar^2}\right)^{3/2}\!\sqrt{E-g}
=\frac{1}{2\pi^2}\left(\frac{2\mu}{\hbar^2}\right)^{3/2}\!\sqrt{E-g} \tag{3}
$$

for $E>g$, and zero for $0<E<g$. Inserting (3) in (2),

$$
\varepsilon_2(E)=A\,\frac{\sqrt{E-g}}{E^2}\,\theta(E-g),
\qquad
A=\frac{e^2\hbar^2M^2}{2\pi\varepsilon_0m_0^2}\left(\frac{2\mu}{\hbar^2}\right)^{3/2}. \tag{4}
$$

## The Kramers–Kronig integral

With the time factor $e^{-i\omega t}$, a causal response is analytic in the upper half of the complex energy plane. Cauchy's theorem gives

$$
\varepsilon_1(E)-1=\frac1\pi\,\mathrm P\!\int_{-\infty}^{\infty}\frac{\varepsilon_2(E')}{E'-E}\,dE',
$$

where P denotes the principal value. A real field produces a real polarization, so $\varepsilon_2$ is odd. Folding the negative energies onto the positive ones produces $1/(E'-E)+1/(E'+E)=2E'/(E'^2-E^2)$. With (4),

$$
\varepsilon_1(E)-1=\frac{2A}{\pi}\,\mathrm P\!\int_g^\infty\frac{\sqrt{x-g}}{x(x^2-E^2)}\,dx. \tag{5}
$$

The integrand falls as $x^{-5/2}$, so the integral converges. Had the factor $1/E^2$ in (4) been dropped, the integrand would fall as $x^{-1/2}$ and the integral would diverge. The square root alone therefore fixes only differences such as $\varepsilon_1(E)-\varepsilon_1(0)$, not $\varepsilon_1$ itself; the factor $1/E^2$ that accompanies a constant momentum element makes the integral converge.

The poles at $x=0$ and $x=\pm E$ have residues $-1/E^2$ and $1/(2E^2)$, so that

$$
\frac{1}{x(x^2-E^2)}=\frac1{E^2}\left[-\frac1x+\frac{1}{2(x-E)}+\frac{1}{2(x+E)}\right]. \tag{6}
$$

Set $x=g+y$. Each term becomes $c_j/(y+a_j)$, with coefficients $c_j=-1,\tfrac12,\tfrac12$ and $a_j=g,\ g-E,\ g+E$. Each integral diverges separately, but the coefficients sum to zero. To see what remains, put $y=s^2$:

$$
\frac{\sqrt y\,dy}{y+a}=\frac{2s^2\,ds}{s^2+a}=\left(2-\frac{2a}{s^2+a}\right)ds. \tag{7}
$$

The constants 2 cancel in the sum. For $a>0$, $\int_0^\infty ds/(s^2+a)=\pi/(2\sqrt a)$, so the remainder contributes $-\pi\sqrt a$.

For $a=-\kappa^2<0$, which occurs in the middle term when $E>g$, the required integral is

$$
\mathrm P\!\int_0^\infty\frac{ds}{s^2-\kappa^2}
=\lim_{\eta\to0}\frac1{2\kappa}\left[\ln\frac{\eta}{2\kappa-\eta}-\ln\frac{\eta}{2\kappa+\eta}\right]=0. \tag{8}
$$

The first logarithm comes from the upper limit $\kappa-\eta$, the second from the lower limit $\kappa+\eta$; the ends at zero and infinity give nothing. Thus a negative $a$ contributes zero. For $a=0$ the remainder in (7) is absent, which also gives zero. Summing the three terms,

$$
\mathrm P\!\int_g^\infty\frac{\sqrt{x-g}}{x(x^2-E^2)}dx
=\frac{\pi}{E^2}\left[\sqrt g-\tfrac12\sqrt{g+E}-\tfrac12\sqrt{g-E}\,\theta(g-E)\right]. \tag{9}
$$

Multiplication by $2A/\pi$ gives the closed form

$$
\boxed{\varepsilon_1(E)=1+\frac{A}{E^2}\left[2\sqrt g-\sqrt{g+E}-\sqrt{g-E}\,\theta(g-E)\right]} \tag{10}
$$

for $E>0$.

Both parts are contained in one analytic function. With principal square roots and $\operatorname{Im}z>0$,

$$
\varepsilon(z)=1+\frac{A}{z^2}\left[2\sqrt g-\sqrt{g+z}-\sqrt{g-z}\right]. \tag{11}
$$

As $z$ approaches a real $E>g$ from above, $g-z$ approaches the negative axis from below and $\sqrt{g-z}\to-i\sqrt{E-g}$. The minus sign in (11) turns this into $+iA\sqrt{E-g}/E^2$, which is (4) with the correct sign for absorption. The value $z=E+i\Gamma$ describes Lorentzian broadening with half-width $\Gamma$.

## Locating the cusp

Let $r=E/g$. Below the gap, the binomial series of the two square roots leaves even powers:

$$
\varepsilon_1-1=-\frac{2A}{g^{3/2}}\sum_{n=1}^{\infty}\binom{1/2}{2n}r^{2n-2}
=\frac{A}{g^{3/2}}\left(\frac14+\frac{5r^2}{64}+\cdots\right). \tag{12}
$$

Each coefficient $\binom{1/2}{2n}$ has $2n-1$ negative factors in its numerator and is negative. Every term of the series for $\varepsilon_1-1$ is therefore positive, and $\varepsilon_1$ rises throughout $0<E<g$. The apparent $1/E^2$ singularity of (10) is absent, since the static value is finite.

At the gap, (10) gives

$$
\varepsilon_1(g)-1=(2-\sqrt2)\,\frac{A}{g^{3/2}}. \tag{13}
$$

The function is continuous because $\sqrt{g-E}$ vanishes there, but the slopes differ. Just below, put $E=g-\delta$. The term that exists on this side alone gives

$$
\varepsilon_1(g)-\varepsilon_1(g-\delta)=\frac{A}{g^2}\sqrt\delta+O(\delta), \tag{14}
$$

so the slope tends to $+\infty$. Just above, differentiation of $A(2\sqrt g-\sqrt{g+E})/E^2$ gives

$$
\varepsilon_1'(g^+)=\frac{A}{g^{5/2}}\left[-2(2-\sqrt2)-\frac1{2\sqrt2}\right]
=\frac{A}{g^{5/2}}\left(-4+\frac{7\sqrt2}{4}\right)<0. \tag{15}
$$

The cusp is thus at $E=g$, with a vertical tangent on its low-energy side and a finite downward slope on the other.

It is also the global maximum of the model function (10). For $g<E<3g$, the bracket $2\sqrt g-\sqrt{g+E}$ is positive and decreasing, as is $1/E^2$, so their product decreases. At $E=3g$ the bracket vanishes, and beyond it $\varepsilon_1<1$.

The cause of the cusp is the square-root onset. Suppose (5) is cut off at some energy $E_c>g$. The removed part is an analytic function of $E$ near $g$, because its denominator has no zero there. Removing it changes the height and the regular slope, but not the coefficient of $\sqrt\delta$ in (14). The same holds when smooth contributions from other bands are added. Whether the cusp remains a maximum does depend on the regular slope: a background that rises faster than (15) falls leaves only a kink on a rising curve.

At high energy the model is less reliable. Equation (10) tends to $1-A/E^{3/2}$, whereas a finite total oscillator strength requires a departure from 1 proportional to $-1/E^2$. The discrepancy arises because $\int E'\varepsilon_2\,dE'$ grows as the square root of its upper limit when (4) is continued without end.

## A gap in the near infrared

Take rough typical parameters in the regime of GaAs at room temperature: $g=1.42$ eV, electron mass $0.067\,m_0$, heavy-hole mass $0.50\,m_0$ and light-hole mass $0.08\,m_0$. The momentum strength is set by a Kane energy $E_P=2P^2/m_0=25$ eV, where $P$ is the momentum element between the $s$-like conduction orbital and a $p$-like valence orbital.

For a given direction of $\mathbf k$, each valence band has two states. Summed over three polarizations and two conduction spins, each normalized state contributes $P^2$. Averaging over directions makes the polarizations equivalent, so one band has strength $2P^2/3$ per polarization. The factor 2 is already in (1), hence $M^2=P^2/3=m_0E_P/6$ for each band.

The reduced masses are $0.0591\,m_0$ and $0.0365\,m_0$, and (4) gives $A=1.766$ and $0.856\ \mathrm{eV}^{3/2}$. Both bands share the gap, so their strengths add to $A=2.622\ \mathrm{eV}^{3/2}$. With $g^{3/2}=1.692\ \mathrm{eV}^{3/2}$, (13) gives

$$
\varepsilon_1(g)-1=0.586\times\frac{2.622}{1.692}=0.908.
$$

The contribution is 0.387 at zero energy, 0.434 at 0.80 eV and 0.620 at 1.32 eV. The cusp is at 1.42 eV, or 873 nm.

Its asymmetry is visible within 10 meV. Between 1.41 eV and the gap the function rises by $0.908-0.793=0.115$; over the next 10 meV it falls by 0.016. The leading term of (14) predicts a rise of $2.622\times0.1/1.42^2=0.130$. The regular part of the function falls at 1.664 per eV, which removes about 0.017. The factor $1/E^2$ multiplying the square root is slightly larger below the gap than at it, which gives back about 0.002. Together these account for the difference.

To convert to refractive index $n$, add a smooth background that brings the total to roughly $n=3.6$. Since $\varepsilon_1\approx n^2$ for weak absorption, $\Delta n\approx\Delta\varepsilon_1/(2n)$. With the background held fixed, the rise from 1.32 to 1.42 eV is $0.288/7.2=0.040$. The real background is not flat. A single oscillator chosen to give a total of roughly 10.9 at zero energy and $n=3.6$ at the gap rises at about 2.5 per eV there. It adds about 0.03 to this index rise and outweighs the fall of 1.664 per eV above the gap. At 1.52 eV, $\varepsilon_2=0.359$ and the absorption coefficient $E\varepsilon_2/(n\hbar c)$ is about $7.7\times10^3\ \mathrm{cm^{-1}}$.

## Broadening and electron–hole attraction

For $\Gamma=8$ meV, a rough room-temperature value, (11) has its maximum at 1.432 eV, with $\varepsilon_1-1=0.845$. The shift is upward because broadening leaves a tail of the square-root term above $g$. For an excess $\delta$ with $\Gamma\ll\delta\ll g$ this tail lowers $\varepsilon_1$ by about $A\Gamma/(2g^2\sqrt\delta)$; the estimate is 10 to 15% too high for $\delta$ between 12 and 30 meV and about 50% too high at 0.1 eV. Its decay with energy competes with the downward regular slope, and the maximum lies where the two balance. With the rising background described above the net slope is upward and this maximum disappears. The numbers depend on the line shape: a Gaussian of the same half-width puts the maximum at 1.429 eV with height 0.887. The Lorentzian also leaves an absorption of about $150\ \mathrm{cm^{-1}}$ at 1.32 eV, so it is only a rough model of the edge.

Attraction has a larger effect. It weights each pair state by the probability of finding electron and hole at the same place. Let $R$ be the exciton Rydberg and $a$ its radius, with $R=\hbar^2/(2\mu a^2)$. The bound $s$ states have $|\phi_n(0)|^2=1/(\pi a^3n^3)$. Replacing the free pair density (3) by $2|\phi_n(0)|^2\delta(E-g+R/n^2)$ gives lines in $\varepsilon_2$ of weight $(A/E^2)\,4\pi R^{3/2}/n^3$. The continuum is multiplied by the hydrogenic factor

$$
S=\frac{2\pi\xi}{1-e^{-2\pi\xi}},\qquad \xi=\sqrt{\frac{R}{E-g}}. \tag{16}
$$

Direct integration of the radial equation at $\xi=0.5$ agrees with (16) to within 0.1%.

For a static dielectric constant of 12.9, $R$ is 4.8 meV for heavy and 3.0 meV for light holes. With the same $\Gamma$, the maximum moves to 1.412 eV, below the gap, and its height becomes 1.33. This increase of 0.49 over the broadened free-pair maximum is large for such small binding energies. The reason is the slow decay of the enhancement. For small $\xi$, $S\approx1+\pi\xi$, so the continuum gains $\pi A\sqrt R/E^2$, a step instead of a square root. Transforming that step from $g+\Gamma$ upward gives

$$
\Delta\varepsilon_1(g)\approx\frac{2}{\pi}\,\pi A\sqrt R\int_{g+\Gamma}^{\infty}\frac{dx}{x(x^2-g^2)}
\approx\frac{A\sqrt R}{g^2}\ln\frac{g}{2\Gamma}. \tag{17}
$$

Summed over both hole bands this estimate is 0.38, against 0.40 from the full spectrum at $E=g$. At the peak, 1.412 eV, the enhanced continuum adds 0.45 and the bound lines 0.09 to the free-pair value at that energy. Estimate (17) gives the size only, and its trend holds only for $\Gamma$ larger than $R$: for $\Gamma=4$, 8 and 16 meV the full gain at $g$ is 0.38, 0.40 and 0.37, against 0.44, 0.38 and 0.32 from (17). For $\Gamma\ll R$ the lines join the step smoothly, and the gain at $g$ tends to 0.31 instead of growing as the logarithm. The sharp free-pair cusp is therefore a reference feature, not a prediction of the measured peak. The height 1.33 is itself rough. The two hole bands are treated as independent, whereas in the bulk crystal the degenerate bands couple into one $1s$ exciton. A common $R=3.7$ meV gives 1.29, and screening with a dielectric constant of 10.9 gives 1.47. Gaussian instead of Lorentzian broadening of the same half-width also gives 1.47, at 1.411 eV. Unlike the free-pair maximum, this peak survives a rising background, near 1.412 eV.

## Comparison with a real crystal

Measured room-temperature GaAs has $\varepsilon_1$ of roughly 13 near its gap, so the two band pairs treated here supply a small part of it. Its absorption just above the edge is of order $10^4\ \mathrm{cm^{-1}}$, whereas free pairs give three quarters of this value 0.1 eV above the gap and reach it only 0.19 eV above the gap. At 10 meV above the gap and without broadening they give $2.6\times10^3\ \mathrm{cm^{-1}}$, whereas attraction raises this to about $1.1\times10^4\ \mathrm{cm^{-1}}$. With $\Gamma=8$ meV these two values become $2.5\times10^3$ and $9.7\times10^3\ \mathrm{cm^{-1}}$. At 1.52 eV attraction multiplies the heavy-hole part by 1.84 and the light-hole part by less. Attraction changes the height of the two-band contribution near the edge by about 0.49, comparable with the 0.41 that comes from transitions above 1.92 eV.

Other corrections change the numbers as follows:

- **Distant transitions.** At the gap, 45% of the model's $\varepsilon_1-1$ comes from above 1.92 eV, where parabolic bands are doubtful. This makes the height less secure than the cusp position.
- **Split-off band.** With a rough splitting of 0.34 eV and mass of $0.15\,m_0$, it adds 0.17 to $\varepsilon_1$ at 1.42 eV and has its own cusp at 1.76 eV.
- **Band shape.** With the matrix element held fixed, a rough conduction-band nonparabolicity raises the heavy-hole state density at 1.52 eV by 12%. Heavy-hole masses from 0.35 to $0.90\,m_0$ change the heavy-hole $A$ by about $-7$% to $+8$%.
- **Temperature.** A rough gap slope of $-0.45$ meV/K moves the cusp by 7 nm for a 25 K rise.
- **Doping.** At 300 K an electron density of $3.3\times10^{17}\ \mathrm{cm^{-3}}$ puts the Fermi level at the conduction edge. Half the edge states are then occupied, and the assumption of an empty band fails.
- **Electric field.** Equating $eF\ell$ with $\hbar^2/(2\mu\ell^2)$ gives the energy scale $(e^2F^2\hbar^2/2\mu)^{1/3}$. For heavy holes it is 8.6 meV at 0.01 MV/cm and 40 meV at 0.1 MV/cm. The first value is comparable with the assumed broadening; the second is five times as large, so a zero-field edge is not expected to be adequate there. At 0.01 MV/cm and $\Gamma=8$ meV the model peak with attraction falls only from 1.33 to 1.31.

The numerical output lists the inputs and the main results for this example.

## Numbers as computed

```
gap                          1.42 eV
Kane energy                  25.0 eV
masses e, hh, lh             0.067, 0.5, 0.08 m0
reduced masses hh, lh        0.0591, 0.0365 m0
A heavy, light               1.766, 0.856 eV^1.5
A sum                        2.622 eV^1.5
eps1-1 at 0 eV               0.3874
eps1-1 at 0.80 eV            0.4339
eps1-1 at 1.32 eV            0.6196
eps1-1 at 1.41 eV            0.7926
eps1-1 at 1.42 eV            0.9076
eps1-1 at 1.43 eV            0.8912
eps1-1 at 1.52 eV            0.7588
cusp position                1.42 eV = 873.1 nm
slope just above gap         -1.664 1/eV
zero of eps1-1 (model)       4.26 eV
background index (rough)     3.6
index rise 1.32 to 1.42 eV   0.0400
eps2 at 1.52 eV              0.3589
absorption at 1.52 eV        7678 1/cm
broadening half-width        8.0 meV
broadened: maximum at        1.4323 eV
broadened: eps1-1 there      0.8450
static dielectric constant   12.9
exciton Rydberg hh, lh       4.83, 2.98 meV
with attraction: maximum at  1.4115 eV
with attraction: eps1-1      1.3303
hh enhancement at 1.52 eV    1.84
split-off energy, mass       0.34 eV, 0.15 m0
split-off cusp at            1.76 eV
split-off eps1 part at gap   0.1744
nonparabolicity parameter    0.613 1/eV
hh state-count factor, 1.52  1.119
A hh for mass 0.35, 0.90 m0  1.640, 1.915 eV^1.5
share from above 1.92 eV     44.7 % of eps1-1 at gap
gap slope (rough)            -0.45 meV/K
cusp shift for +25 K        6.97 nm
density, Fermi level at edge 3.33e+17 1/cm3 at 300 K
field scale at 0.01 MV/cm    8.6 meV
field scale at 0.10 MV/cm    40.1 meV
```
